# Tracing a silicon deposition boundary by pseudo-arclength continuation

## A boundary that can be solved by hand

Silicon is deposited from a small mole fraction $x$ of SiCl$_4$ in H$_2$. Suppose for the moment that, beside H$_2$ and HCl, SiH$_4$ and SiH$_2$Cl$_2$ are the only species that matter. On the deposition boundary the gas is in equilibrium with solid silicon, of which there is none. The gas therefore holds all the inlet atoms, four Cl for each Si.

Write $h=p_{\rm HCl}$ and $s=p_{\rm SiH_4}$, with all pressures inside formulas divided by the standard pressure of 1 bar. The reactions

$$\mathrm{Si+2H_2\to SiH_4},\qquad \mathrm{Si+2HCl\to SiH_2Cl_2}$$

have equilibrium constants $K_s$ and $K_d$. In a very dilute gas $p_{\rm H_2}\simeq P$, so $s=K_sP^2$ and $p_{\rm SiH_2Cl_2}=K_dh^2$. The atom condition $n_{\rm Cl}=4n_{\rm Si}$ reads

$$h+2K_dh^2=4(s+K_dh^2)\quad\Longrightarrow\quad 2K_dh^2-h+4s=0,$$

$$h_\pm=\frac{1\pm\sqrt{1-Q}}{4K_d},\qquad Q=32K_dK_sP^2 .$$

There are two boundary points at one temperature. Since $K_dh^2=(h-4s)/2$, the silicon content is $n_{\rm Si}=s+K_dh^2=h/2-s$, and $x\simeq n_{\rm Si}/P$. For $Q\ll1$ the lower root is $h\simeq4s$, which gives $x\simeq K_sP$: silane holds the silicon. The upper root is $h\simeq1/(2K_d)$, which gives $x\simeq1/(4K_dP)$. The dilute assumption requires $1/(2K_d)\ll P$.

At $Q=1$ the roots merge, and for $Q>1$ there is no boundary. With the 298 K enthalpies used below, the two reaction enthalpies are $-135.9$ and $+34.3$ kJ/mol. Their sum is negative, so $Q$ falls on heating and the merger is a lowest temperature. There $h_+-h_-\propto\sqrt{1-Q}$ has infinite slope in $T$. A solver that steps down in $T$ loses its root at this point, although the curve itself is smooth. Arclength removes the difficulty.

## Equations for the full gas

The assumptions are an ideal gas at fixed total pressure, complete gas equilibrium, pure solid silicon, and constant heat capacities. For a species $j$ with formula Si$_a$H$_b$Cl$_c$, the formation reaction is

$$a\,\mathrm{Si(s)}+c\,\mathrm{HCl}+\tfrac{b-c}{2}\mathrm{H_2}\to \mathrm{Si}_a\mathrm{H}_b\mathrm{Cl}_c .$$

A negative coefficient puts H$_2$ on the product side. Unit activity of silicon removes it from the mass-action law. With $u=\ln p_{\rm H_2}$ and $v=\ln p_{\rm HCl}$,

$$\ln p_j=\ln K_j(T)+\tfrac{b-c}{2}u+c\,v. \tag{1}$$

Let $g=(H-TS)/(RT)$ for each substance, with $H(T)=H_0+C_p(T-T_0)$, $S(T)=S_0+C_p\ln(T/T_0)$ and $T_0=298.15$ K. Then

$$\ln K_j=-\left[g_j-a\,g_{\rm Si(s)}-c\,g_{\rm HCl}-\tfrac{b-c}{2}g_{\rm H_2}\right].$$

In $dg/dT$ the term $C_p/(RT)$ from $H$ cancels the one from $S$, leaving $-H/(RT^2)$. Hence $d\ln K_j/dT=\Delta H_j/(RT^2)$, where $\Delta H_j$ is the enthalpy of the formation reaction above.

One mole of inlet brings $x$ Si, $4x$ Cl and $2(1-x)$ H. With no solid, the gas sums $n_E=\sum_j a_{Ej}p_j$ stand in these same ratios. Subtracting $n_{\rm Cl}$ from $4n_{\rm Si}$ gives $\sum_j(4a_j-c_j)p_j=0$, or

$$p_{\rm HCl}=p_{\rm SiHCl_3}+2p_{\rm SiH_2Cl_2}+3p_{\rm SiH_3Cl}+4p_{\rm SiH_4}+2p_{\rm SiCl_2}. \tag{2}$$

SiCl$_4$ drops out because it has the inlet ratio. Physically, HCl marks silicon released from chloride, and the species on the right mark silicon that the gas can hold beyond that ratio. On the boundary the two balance.

The inlet composition follows from $x/(1-x)=2n_{\rm Si}/n_{\rm H}$. Let $\xi=\ln[x/(1-x)]$ and let $D$ be the right side of (2). The residuals are

$$F_1=\ln\sum_jp_j-\ln P,\quad F_2=\ln D-v,\quad F_3=\ln n_{\rm Si}-\ln n_{\rm H}+\ln2-\xi .$$

Logarithms keep the equations well scaled when $x$ spans many decades. There are three equations in four unknowns, $z=(u,v,\tau,\xi)$ with $\tau=T/(100\ \mathrm K)$, so the solutions form a curve.

By (1), the gradient of $\ln p_j$ is

$$L_j=\left(\tfrac{b-c}{2},\;c,\;\frac{(100\ \mathrm K)\,\Delta H_j}{RT^2},\;0\right),$$

and any sum $A=\sum_jw_jp_j$ with constant weights has $\nabla\ln A=\sum_jw_jp_jL_j/A$. These two rules give the $3\times4$ Jacobian $J$. The only further entries are $-1$ for $\partial F_2/\partial v$ from the explicit $-v$, and $-1$ for $\partial F_3/\partial\xi$.

## Predictor and corrector

Differentiating $F(z(\ell))=0$ along the curve gives $Jt=0$, where $t$ is the unit tangent and $\ell$ is arclength in the scaled unknowns. From a known point $z_0$ with tangent $t_0$, predict $z=z_0+\sigma t_0$. Then solve

$$F(z)=0,\qquad t_0\cdot(z-z_0)-\sigma=0$$

by Newton's method. The last equation confines the correction to the plane normal to $t_0$. Each iteration solves

$$\begin{pmatrix}J\\ t_0^{T}\end{pmatrix}\delta z=-\begin{pmatrix}F\\ t_0\cdot(z-z_0)-\sigma\end{pmatrix}.$$

If $J$ has rank 3, this matrix is regular whenever $t_0\cdot t\ne0$. To see this, let $w$ be a null vector. Then $Jw=0$ forces $w=\alpha t$, and the last row gives $\alpha\,t_0\cdot t=0$, so $\alpha=0$. At fixed $x$, by contrast, the matrix is $J$ without its $\xi$ column. It is singular where $t_\xi=0$, because the first three components of $t$ are then a null vector.

The path starts on the dilute branch at the melting point of silicon, about 1687 K. The hand solution supplies the guess $p_{\rm H_2}=P$, $p_{\rm SiH_4}=K_sP^2$, $p_{\rm HCl}=4p_{\rm SiH_4}$ and $\xi=\ln(p_{\rm SiH_4}/P)$.

```
correct guess at fixed T            (last row = unit vector of tau)
call the result z0; choose its tangent t0 with negative tau component
repeat
    sigma = 0.2
    repeat
        z = z0 + sigma*t0
        Newton on bordered system, at most 12 iterations
        if not converged: sigma = sigma/2
    until converged
    solve [J; t0] t = (0,0,0,1), normalize t
    if t_xi or t_tau changed sign:
        find its zero in sigma by bracketing
    store z, t; then set z0 = z, t0 = t
until T > 1687 K and t_tau > 0
```

The right side $(0,0,0,1)$ makes $t_0\cdot t>0$, so the path does not turn back on itself at a fold.

For $m$ species and $E$ elements, one iteration costs of order $mE^2+E^3$ operations; here the linear system is $4\times4$. The whole curve below needed 160 points.

## What the boundary and its folds mean

Let $a_{\rm Si}$ be the silicon activity in the equilibrated gas without solid, and move an amount $q$ of silicon from gas to solid. The Gibbs energy is

$$\Phi(q)=G_{\rm gas}(n_{\rm Si}-q)+q\,\mu_{\rm solid},\qquad \Phi'(0)=\mu_{\rm solid}-\mu_{\rm gas}=-RT\ln a_{\rm Si}.$$

The minimized Gibbs energy of an ideal gas is convex in its element amounts, so $\Phi$ is convex. If $\ln a_{\rm Si}>0$, $\Phi$ falls as $q$ leaves zero upward, and its minimum lies at $q>0$: silicon is deposited. If $\ln a_{\rm Si}<0$ the minimum lies at $q<0$, and the gas takes silicon from a wafer. The boundary is $\ln a_{\rm Si}(T,\xi)=0$, and its total differential gives the slope

$$\frac{d\xi}{dT}=-\frac{\partial\ln a_{\rm Si}/\partial T}{\partial\ln a_{\rm Si}/\partial\xi}. \tag{3}$$

Since $\ln a_{\rm Si}=\mu_{\rm gas}/(RT)-\mu_{\rm solid}/(RT)$, the Gibbs–Helmholtz relation gives, at fixed inlet,

$$\frac{\partial\ln a_{\rm Si}}{\partial T}=-\frac{\Delta H_{\rm diss}}{RT^2},\qquad \Delta H_{\rm diss}=\bar h_{\rm Si,gas}-H_{\rm Si(s)}. \tag{4}$$

Here $\bar h_{\rm Si,gas}$ is the enthalpy gained by the gas per mole of silicon added, including the shift of its internal equilibrium. At a fold in $x$ the numerator of (3) vanishes, so taking up silicon has no heat effect there. At a fold in $T$ the denominator vanishes: a small change of inlet composition leaves $a_{\rm Si}$ unchanged to first order.

## SiCl$_4$ in hydrogen at 760 Torr

The thermochemical data are rough, rounded values for eight species; they stand in the numerical output. The digits below belong to this data set with constant heat capacities, not to the real gas; the size of the shifts is given in the section on the real reactor. The edges of the deposition region are:

| $T$ (K) | dilute edge $x$ | rich edge $x$ |
|---:|---:|---:|
| 800 | $5.7\times10^{-7}$ | $7.9\times10^{-5}$ |
| 1000 | $1.2\times10^{-6}$ | 0.0045 |
| 1200 | $2.0\times10^{-6}$ | 0.050 |
| 1400 | $2.9\times10^{-6}$ | 0.102 |
| 1600 | $3.8\times10^{-6}$ | 0.073 |

A separate solver, which finds species amounts and element potentials at given $T$ and $x$, was run at every sixth point of the curve. Without solid it gave $|\ln a_{\rm Si}|\le2.9\times10^{-9}$. With solid allowed, the solid amount was at most $5.3\times10^{-14}$ of the inlet silicon.

**Largest $x$.** The rich edge turns at $x=0.103$ and 1376 K (1102 °C). In Torr, the right side of (2) is there

$$24.57+2(2.56)+3(0.075)+4(0.0014)+2(18.60)=67.1,$$

which equals the HCl pressure. The gas sums are $n_{\rm Si}=76.57$ and $n_{\rm H}=1329.7$ Torr, so $x/(1-x)=2(76.57)/1329.7=0.1152$ and $x=0.1152/1.1152=0.103$. The smallest singular value is $1.8\times10^{-15}$ for the fixed-$x$ matrix and 0.389 for the bordered one.

**Temperature window.** At $x=0.093$ silicon deposits between 1306 and 1462 K. The heat $\Delta H_{\rm diss}$, found by adding and removing a little silicon in the separate solver, is $-41.3$ kJ/mol at the cold edge and $+30.8$ kJ/mol at the hot edge. At the fold it is $-0.0001$ kJ/mol, zero within the numerical error. By (4), heating raises the activity at the cold edge and lowers it at the hot edge.

**Lowest $T$.** The dilute and rich edges meet at 699 K (426 °C), at $x=1.1\times10^{-6}$. SiH$_3$Cl contributes $3(3.155\times10^{-4})=9.5\times10^{-4}$ Torr of the $2.34\times10^{-3}$ Torr in (2), the largest single share. The two-species solution has the same shape near this fold, but with the same data it puts the fold at 658 K, about 40 K too low. There is also a smallest $x$, $5.1\times10^{-7}$ at 747 K.

**Which species close the region.** At 1650 K and $x=0.124$, $\ln a_{\rm Si}=-0.64$; removing SiCl$_2$ from the gas changes it to $+3.2$. SiCl$_2$ is therefore what prevents deposition at this hot point. At 1000 K and $x=1.2\times10^{-7}$, $\ln a_{\rm Si}=-2.3$; removing SiH$_4$ and SiH$_3$Cl changes it to $+10.9$. At this dilute point hydrogen can hold all the silicon as silanes.

**Deposition and etching.** At 1373 K and $x=0.02$, $\ln a_{\rm Si}=1.45$ and 36 % of the inlet silicon is deposited at equilibrium. At the same temperature and $x=0.15$, $\ln a_{\rm Si}=-0.33$ and the gas removes solid silicon equal to 3.7 % of its inlet silicon.

**Pressure.** Divide (2) by $p_{\rm HCl}$ and write $p_j=y_jP$. By (1), the SiHCl$_3$ term becomes $K\,P\,y_{\rm HCl}^2/y_{\rm H_2}$, and the SiH$_2$Cl$_2$, SiH$_3$Cl and SiH$_4$ terms are likewise proportional to $P$ at fixed mole fractions. The SiCl$_2$ term, $2K\,y_{\rm HCl}/y_{\rm H_2}$, does not depend on $P$. Lower pressure thus weakens every silicon-holding term in (2) except that of SiCl$_2$. At 100 Torr the computed fold moves to $x=0.174$ and 1229 K: the largest $x$ is higher and is reached at a lower temperature. The region does not widen at every temperature, however: at 1473 K the rich edge falls from 0.091 to about 0.08.

## Beside a real reactor

Atmospheric-pressure silicon epitaxy from SiCl$_4$ can be run near 1200 °C with roughly a per cent of SiCl$_4$, well inside the computed region. Too much SiCl$_4$ does etch silicon in practice; at somewhat higher temperature the change occurs at a mole fraction of very roughly 0.3, well above the equilibrium edge found here. Two large uncertainties are examined here.

The first is the thermochemical data. Among the silicon species, the SiCl$_2$ enthalpy has the largest effect. The result is even more sensitive to the HCl enthalpy, but that is known much more accurately. Lowering the SiCl$_2$ enthalpy by 10 kJ/mol moves the largest $x$ from 0.103 to 0.043, and raising it by 10 kJ/mol moves it to 0.213. The same shifts applied to SiHCl$_3$ or SiCl$_4$, one at a time, give values between 0.078 and 0.181. An error of 10 kJ/mol in one of these enthalpies can thus change the largest $x$ by a factor of up to 2.4. The constant heat capacities matter less, but not negligibly: changing that of SiCl$_2$ by 2 J/(mol K) either way moves the largest $x$ to 0.088 or 0.122. With temperature-dependent heat capacities for all substances (harmonic vibrations for the silicon-bearing gases, fitted curves for Si, H$_2$ and HCl) and the same 298 K values, the largest $x$ becomes about 0.11 at about 1330 K, the cold fold moves from 699 K to about 670 K, the rich edge between 800 and 1200 K rises by about 40 %, and the dilute edge falls by a factor of about 3. The three folds remain.

The second is transport. In a stagnant film, zero growth means zero net flux of each element:

$$\sum_ja_{Ej}D_j\,(p_j^{\rm surface}-p_j^{\rm bulk})=0 .$$

Let the bulk contain only SiCl$_4$ and H$_2$, and let HCl diffuse 1.6 times as fast as all other species. This is a crude choice, since H$_2$ is in truth fast too; bulk flow and thermal diffusion are also ignored. The same subtraction as before then puts a factor 1.6 before $p_{\rm HCl}$ in (2), and the same weight enters $n_{\rm H}$. The largest $x$ rises to 0.249 at 1372 K. This is towards the observed scale, but the observed change lies at a higher temperature: at 1543 K the rich edge is 0.18 in this model, against 0.079 at equilibrium. If H$_2$ is also given the factor 1.6, both at the surface and in the bulk, the same estimate yields 0.26. Without bulk flow the model does not keep the total pressure equal in the bulk and at the surface, so it shows that transport can matter, not how much of the difference it explains.

Adding SiCl$_3$, SiCl, SiH$_2$, Si vapour, H and Cl, also with rough data, leaves the largest $x$ at 0.103. This depends on the SiCl$_3$ enthalpy, here $-320$ kJ/mol: a value 70 kJ/mol lower would give 0.088. The hot end of the dilute edge is more sensitive: at 1600 K it rises from $3.8\times10^{-6}$ to $4.6\times10^{-6}$. The cold fold has little practical reach: with a rough surface barrier of 2 eV and the same prefactor, the surface reaction at 699 K is about $10^7$ times slower than at 1376 K.

## Stability and failure modes

- **Missed folds.** Two sign changes of a tangent component within one step cancel. Repeat the trace with a smaller $\sigma$ if the folds matter.
- **Branch jumps.** Where two parts of the curve lie close together, a long predictor may converge to the wrong one. A small $t_0\cdot t$ is a warning, but a jump to a nearly parallel part gives none. Repeating the trace with a smaller $\sigma$ is a check on both cases.
- **Loss of rank.** If $J$ has rank below 3, the regularity proof fails and branches may cross. The scheme above does not switch branches.
- **Missing species.** Without SiCl$_2$ the equations keep the same form, but their solution is a different boundary. Convergence says nothing about the species list.
- **Wrong condensed phase.** The curve ends at 1687 K because liquid silicon then replaces the solid. In other systems, check along the path that no other condensed phase has activity above 1.
- **Empty sums.** $F_2$ needs at least one species on each side of (2). If the inlet also contains HCl, the atom ratios change, and (2) must be derived again.

## Calculated quantities

```
Total pressure: 760 Torr = 1.01325 bar
Rough data: H(298) kJ/mol, S(298) J/mol/K, cp J/mol/K
  H2            0.0   130.7   30.0
  HCl         -92.3   186.9   31.0
  SiCl4      -662.7   330.9  104.0
  SiHCl3     -496.0   313.7   96.0
  SiH2Cl2    -320.5   286.7   87.0
  SiH3Cl     -141.8   250.8   79.0
  SiH4         34.3   204.6   77.0
  SiCl2      -168.6   281.3   57.0
  Si solid      0.0    18.8   25.0
Curve points: 160, largest arc step 0.20; end at 1687 K (melting)
Largest |ln a_Si| on curve, independent solver: 2.9e-09
Largest |solid|/inlet Si on curve: 5.3e-14
Boundary: T (K), dilute edge x, rich edge x
     800  5.683e-07  7.857e-05
    1000  1.170e-06  4.495e-03
    1200  2.000e-06  5.010e-02
    1400  2.897e-06  1.022e-01
    1600  3.769e-06  7.265e-02
Largest x: 0.1033 at 1375.5 K = 1102.4 C
Lowest T: 699.3 K = 426.2 C at x = 1.133e-06
Smallest x: 5.065e-07 at 746.6 K
Smallest singular value at largest x: fixed-x 1.8e-15, bordered 0.389
Partial pressures (Torr) at largest x | at lowest T
  H2         616.3241 | 7.600e+02
  HCl         67.1087 | 2.340e-03
  SiCl4       30.7689 | 7.700e-07
  SiHCl3      24.5661 | 5.974e-05
  SiH2Cl2      2.5559 | 3.036e-04
  SiH3Cl       0.0754 | 3.155e-04
  SiH4         0.0014 | 1.817e-04
  SiCl2       18.5995 | 4.741e-09
Window at x = 0.093: 1306.3 K to 1461.7 K
Heat of dissolving Si (kJ/mol), cold edge, largest x, hot edge: -41.30, -0.0001, 30.77
ln a_Si at 1650 K, x = 0.1239: all species -0.640, no SiCl2 3.245
ln a_Si at 1000 K, x = 1.17e-07: all species -2.271, no SiH4/SiH3Cl 10.914
At 1373 K, x = 0.02: ln a_Si = 1.447, solid/inlet Si = 35.92 %
At 1373 K, x = 0.15: ln a_Si = -0.328, solid/inlet Si = -3.66 %
Changed model: largest x, its T (K)
  with radicals and atoms: 0.1032, 1375.5
  SiCl2 enthalpy -10 kJ/mol: 0.0433, 1306.0
  SiCl2 enthalpy +10 kJ/mol: 0.2131, 1445.8
  film model, HCl weight 1.6: 0.2489, 1371.5
  total pressure 100 Torr: 0.1739, 1229.2
Kinetic slowing, lowest T against T of largest x, 2 eV barrier: 1.2e+07
```
